How Rare Migration Events Spread a Dopant Delta Layer

A crystal contains a thin layer of dopant atoms at depth x = 0, with N atoms per unit area. Nearly all atoms sit immobile on lattice sites. At random, with rate g per atom, an atom becomes mobile, wanders with diffusivity D_m, and comes to rest again at rate r. One such excursion is a migration event. The problem asks what depth profile results, and when it may be described by an ordinary diffusivity.

The dopant is dilute, so that g, r and D_m do not depend on its concentration. They are uniform and constant, the mobile motion is isotropic, and the surface is far away. An event contains many lattice hops, so the mobile motion may be treated as continuous. The initial layer is a delta function, C(x,0) = N δ(x).

**(a) Find the distribution of the net displacement in one event, in space and projected on the depth axis.**

The mobile lifetime u has the density r e^(−ru). Let G(R,u) be the heat kernel of the mobile atom, with ∂G/∂u = D_m ∇²G and G = δ³(R) at u = 0. The resting point has the density

f(R) = ∫₀^∞ r e^(−ru) G(R,u) du.

Apply D_m ∇² to f, replace D_m ∇²G by ∂G/∂u, and integrate by parts:

D_m ∇²f = [r e^(−ru) G]₀^∞ + r ∫₀^∞ r e^(−ru) G du = −r δ³(R) + r f.

Division by r brings in one length:

f − λ² ∇²f = δ³(R),  λ² = D_m/r.

Away from the origin (Rf)'' = Rf/λ², so the decaying solution is f = A e^(−R/λ)/R. Normalization requires 4πA ∫₀^∞ R e^(−R/λ) dR = 4πAλ² = 1, hence

f(R) = e^(−R/λ)/(4πλ²R).

The net distance R between start and end has the density 4πR²f = R e^(−R/λ)/λ², which vanishes at R = 0 and is not an exponential. For the depth x, integrate over the plane at that depth. With ρ the in-plane radius, R² = x² + ρ² and ρ dρ = R dR, so

K(x) = ∫_{|x|}^∞ f(R) 2πR dR = (1/2λ²) ∫_{|x|}^∞ e^(−R/λ) dR = e^(−|x|/λ)/(2λ).

The projected displacement is therefore exponential on both sides. Its mean absolute value is λ, the migration length, and its variance is 2∫₀^∞ x² e^(−x/λ) dx/(2λ) = 2λ².

**(b) Obtain an equation for the dopant profile when events are rare and brief. What does a finite event duration change?**

Let S and M be the immobile and mobile concentrations:

∂S/∂t = −gS + rM,
∂M/∂t = D_m ∂²M/∂x² + gS − rM.

A Fourier component of M with wavenumber k relaxes at the rate r(1 + k²λ²), which is at least r, while S changes at a rate of order g or less. If g ≪ r, then M follows S after a time of order 1/r, and ∂M/∂t may be dropped:

M − λ² ∂²M/∂x² = (g/r) S.

The kernel K solves K − λ²K'' = δ(x), as integration of the equation for f over a plane shows. Thus M = (g/r) K*S, where * denotes convolution. The mobile fraction is of order g/r, so the total C is nearly S, and

∂C/∂t = −gC + g K*C.

Atoms leave a depth at rate g and reappear at depths distributed by K.

The variance can be found without this approximation. Let m(t) be the mobile fraction, with m(0) = 0. From dm/dt = g(1 − m) − rm,

m = [g/(g+r)] [1 − e^(−(g+r)t)].

Multiply the sum of the two rate equations by x² and integrate. The exchange terms cancel, and two integrations by parts give d⟨x²⟩/dt = 2D_m m. Therefore

⟨x²⟩ = [2D_m g/(g+r)] {t − [1 − e^(−(g+r)t)]/(g+r)}.

For t ≫ 1/(g+r) this grows as 2Dt with

D = D_m g/(g+r) = gλ²/(1 + g/r).

When g ≪ r, D = gλ². In the opposite limit, g ≫ r, the atoms are mobile most of the time and D tends to D_m. The rest of the problem takes g ≪ r and t ≫ 1/r.

**(c) Solve the equation for the delta layer, in a form that can be evaluated at any time.**

Use θ = gt, the mean number of events per atom, and ξ = |x|/λ. With the convention Ĉ(k) = ∫ e^(−ikx) C dx and q = kλ, the equation for K gives K̂ = 1/(1 + q²). Each Fourier component obeys dĈ/dt = −g(1 − K̂)Ĉ, so

Ĉ = N exp[−θq²/(1 + q²)] = N e^(−θ) exp[θ/(1 + q²)].

Expanding the last exponential and transforming back term by term,

C = N e^(−θ) δ(x) + (N/λ) Σ_{n≥1} e^(−θ) (θⁿ/n!) pₙ(ξ).

The weights are Poisson probabilities of n events. The dimensionless density pₙ has the transform Fₙ = (1 + q²)^(−n), an n-fold convolution of single events. The delta function is the spike of atoms that have not yet moved.

The pₙ follow from two identities. First, Fₙ(1 + q²) = Fₙ₋₁ means pₙ − pₙ'' = pₙ₋₁ for n ≥ 2. Second, dFₙ/dq = −2nq Fₙ₊₁. Multiplication by the coordinate corresponds to i d/dq, and differentiation corresponds to multiplication by iq, so on the side x > 0

ξpₙ = −2n pₙ₊₁'.

Start from p₁ = e^(−ξ)/2. The second identity with n = 1 gives p₂' = −ξe^(−ξ)/4, whose decaying integral is p₂ = (1 + ξ)e^(−ξ)/4. For n ≥ 2, differentiate the second identity and use it once more for pₙ':

pₙ₊₁'' = −(pₙ + ξpₙ')/(2n) = −pₙ/(2n) + ξ²pₙ₋₁/[4n(n−1)].

Inserting this in pₙ₊₁ = pₙ + pₙ₊₁'' yields

pₙ₊₁ = [(2n−1)/(2n)] pₙ + {ξ²/[4n(n−1)]} pₙ₋₁.

Both terms are positive, so the recurrence involves no cancellation. Its first result is p₃ = (3 + 3ξ + ξ²)e^(−ξ)/16.

**(d) What is the shape at early times, and how far out does it hold?**

For θ ≪ 1 most atoms are still in the spike. Taking the factor of the one-event term outside the sum,

C = (N/2λ) θ e^(−θ) e^(−ξ) [1 + θ(1 + ξ)/4 + θ²(3 + 3ξ + ξ²)/48 + …], x ≠ 0.

The second term is (θ/2)p₂/p₁ and the third is (θ²/6)p₃/p₁. Exponential wings of decay length λ thus surround the spike. Time raises their amplitude but, to leading order, does not alter their decay length.

The approximation requires θ ≪ 1 and ξ ≪ 4/θ. Farther out, atoms with two events compete with atoms that made one long event, because p₂/p₁ = (1 + ξ)/2 grows with distance.

**(e) Find the variance and the approach to a Gaussian.**

Expand the logarithm of the transform:

ln(Ĉ/N) = −θq² + θq⁴ − … .

For a symmetric distribution the same logarithm is −κ₂q²/2 + κ₄q⁴/24 − …, where κ₂ is the variance and κ₄ the fourth cumulant in units of λ. Hence κ₂ = 2θ and κ₄ = 24θ. In ordinary units

⟨x²⟩ = 2gλ²t = 2Dt,  D = gλ²,

while the excess kurtosis, zero for a Gaussian, is κ₄/κ₂² = 6/θ. The variance follows the diffusion law even while the profile is a spike with exponential wings. A linear growth of variance is therefore no evidence of a Gaussian shape.

For θ ≫ 1 the important q are of order θ^(−1/2). Then θq² is of order one, θq⁴ is of order 1/θ, and

Ĉ/N ≈ e^(−θq²)(1 + θq⁴).

The first term gives the Gaussian C_G = N e^(−x²/4Dt)/√(4πDt). The factor q⁴ = (iq)⁴ stands for four derivatives with respect to ξ. Put z = |x|/√(2Dt) = ξ/√(2θ). Four derivatives of e^(−z²/2) with respect to z give (z⁴ − 6z² + 3)e^(−z²/2), and the change from ξ to z supplies 1/(2θ)². Thus

C/C_G ≈ 1 + (z⁴ − 6z² + 3)/(4θ).

The profile is higher than the Gaussian at the centre, lower on the flanks and higher again outside. The bracket changes sign at z² = 3 ± √6, or z = 0.74 and 2.33. The Gaussian holds where z⁴ ≪ 4θ, which is the same as

|x| ≪ 2λθ^(3/4).

This range grows faster than the width, which goes as θ^(1/2), so a growing share of the dopant obeys the Gaussian.

**(f) What happens beyond the Gaussian core?**

Write c(ξ) = λC/N, and follow the side x > 0. Setting q = is in the transform, with 0 < s < 1, gives

∫ e^(sx/λ) (C/N) dx = e^(Λ(s)),  Λ = θs²/(1 − s²).

Multiply the profile by e^(sx/λ − Λ), with x taken with its sign. The result is again a normalized distribution, now tilted toward large x. Its mean and variance, in units of λ and λ², are

Λ' = 2θs/(1 − s²)²,  Λ'' = 2θ(1 + 3s²)/(1 − s²)³.

It is also a sum of independent events, with Poisson mean θ/(1 − s²). If that number is large, the tilted distribution is nearly Gaussian around its mean, where its density is 1/√(2πΛ''). Choose s so that this mean lies at the point of interest, and undo the tilt:

c(ξ) ≈ e^(Λ − sξ)/√(2πΛ''),  2θs/(1 − s²)² = ξ.

Differentiating the exponent gives (Λ' − ξ) ds/dξ − s = −s, because the bracket vanishes. Apart from the slowly varying prefactor, the local decay length is therefore λ/s.

In the core s ≪ 1 and s ≈ ξ/(2θ). The decay length is then 2Dt/|x|, as for a Gaussian. Far out s approaches 1. With s = 1 − ε, the condition becomes ξ ≈ θ/(2ε²), so

s ≈ 1 − √(θ/2ξ).

In the equation for brief events, the decay length at any fixed time tends to λ as |x| grows. The far tail stays exponential in this sense and does not join the Gaussian, whose decay length would shrink toward zero. The finite event duration sets an outer limit. The factor e^(−ru − x²/4D_m u) is largest at u = |x|/(2λr), the typical time needed to travel a long distance |x| in one event. This time must be much shorter than t, so the exponential tail requires |x| ≪ 2λrt. A position with given s moves outward in proportion to t: for s = 1/2, where the decay length is 2λ, it is |x| = (16/9)λgt. The exponent there is θ/3 − 8θ/9 = −5θ/9, so the concentration in this region becomes exponentially small as the events accumulate. The profile becomes Gaussian because the core takes over nearly all the dopant, not because the tail changes its law.

**(g) Apply the result to a dilute beryllium layer in GaAs at 1050 K.**

Beryllium is an acceptor on gallium sites and moves by interstitial migration between substitutional rests. Take N = 10¹¹ cm⁻², g = 10⁻³ s⁻¹ and λ = 10 nm. The last two are round model values, chosen so that

D = 10⁻³ s⁻¹ × (10⁻⁶ cm)² = 10⁻¹⁵ cm²/s = 10⁻¹⁹ m²/s,

a rough order of magnitude for this system. The migration length is not a measured value.

After 100 s, θ = 0.1 and 90.5 % of the atoms have not moved. At 20 nm, ξ = 2 and part (d) gives

C ≈ (10¹⁷ cm⁻³/2) × 0.1 × 0.905 × 0.135 × (1 + 0.075 + 0.003) = 6.6 × 10¹⁴ cm⁻³.

Summing the Poisson series numerically gives the following concentrations in cm⁻³, each followed by that of the Gaussian with the same D and t:

100 s, 20 nm: 6.6 × 10¹⁴; 4.1 × 10¹²
100 s, 50 nm: 3.5 × 10¹³; 6.4 × 10⁻¹¹
1000 s, 20 nm: 5.2 × 10¹⁵; 1.0 × 10¹⁶
1000 s, 50 nm: 4.7 × 10¹⁴; 5.4 × 10¹³
10⁴ s, 20 nm: 8.4 × 10¹⁵; 8.1 × 10¹⁵
10⁴ s, 50 nm: 4.4 × 10¹⁵; 4.8 × 10¹⁵

The root-mean-square displacement at 100 s is √(2θ)λ = 4.5 nm, less than one migration length, because most atoms contribute zero to it. Between 20 and 50 nm the mean decay length is 10.2 nm, close to λ. At 1000 s it is 12.5 nm and 37 % of the atoms remain in the spike. By 10⁴ s, with ten events per atom, the two profiles differ by 4 % at 20 nm and 9 % at 50 nm, relative to the Gaussian.

At 10⁵ s, θ = 100 and the central concentration is within 1 % of the Gaussian. At 500 nm, z² = 12.5, and part (e) predicts a ratio of 1 + (156 − 75 + 3)/400 = 1.21; the summed series gives 1.205. At 1000 nm the ratio is 32, but the concentration has fallen to about 10⁶ cm⁻³. The surviving tail has no practical weight there.

The number of events sets the shape. With D and t held fixed at their 100 s values, let λ be 1 nm. Then g = D/λ² = 0.1 s⁻¹ and θ = 10. The concentration at 20 nm falls from 6.6 × 10¹⁴ to 5.0 × 10¹³ cm⁻³, nearer the Gaussian value but still 12 times as high. This depth is now 20 migration lengths, outside the core range 2θ^(3/4) = 11.

An early profile at a known time thus yields λ from the slope of its wings and g from their amplitude relative to the dose. A late core reveals little more than the product gλ².

**(h) Which neglected effects limit this example?**

Three corrections are small. For a rough mobile diffusivity of 10⁻⁸ cm²/s, r = D_m/λ² = 10⁴ s⁻¹ and g/r = 10⁻⁷, so events are brief. An initial Gaussian width w = 1 nm multiplies the distant one-event wing by the average of e^(y/λ) over the layer, which is e^(w²/2λ²), a rise of 0.5 %. If atoms could rest on every lattice plane, with planes a = 0.14 nm apart, the second derivative in K − λ²K'' = 0 becomes a difference. The decay constant μ then obeys 2 sinh(μa/2) = a/λ, and μλ is lower than 1 by a²/(24λ²), about 8 × 10⁻⁶. Rest on gallium planes only, 0.28 nm apart, raises this to about 3 × 10⁻⁵.

The charge of the layer matters more. Suppose immobile acceptors provide a background of p₀ = 10¹⁸ cm⁻³ holes, well above a rough intrinsic density of 10¹⁷ cm⁻³. With relative permittivity 13, the screening length L = √(εkT/e²p₀) is 8.1 nm, where ε is the permittivity. In linear screening the extra holes form the profile (N/2L)e^(−|x|/L), which neutralizes the layer. Their relative density at the centre is

N/(2Lp₀) = 10¹¹/(2 × 8.1 × 10⁻⁷ × 10¹⁸) = 6.2 %.

If g varies as the m-th power of the hole density, it rises there by about 6m %. The electrostatic energy of a singly charged interstitial shifts by about 6 % of kT. These are averages over the plane. The layer atoms are about 32 nm apart, or four screening lengths, so most of them feel less and a few with close neighbours feel more. Randomly placed background acceptors vary the energy from atom to atom by more, roughly 0.3 kT in linear screening, which a uniform g leaves out.

In the kick-out form of the mechanism, an event consumes a gallium interstitial at its start and releases one at its end. With I the interstitial concentration and D_I its diffusivity, the steady balance at early times is

D_I I'' = gN(δ − K) = −gNλ²K''.

Hence the change in I is −gNλ²K/D_I, or −gNλ/(2D_I) at the layer. Estimate D_I I by the rough gallium self-diffusivity 10⁻¹⁹ cm²/s times 2.2 × 10²² sites/cm³, as if interstitials carried all self-diffusion. The relative deficit is then

10⁻³ × 10⁻⁶ × 10¹¹/(2 × 10⁻¹⁹ × 2.2 × 10²²) = 2.3 %.

This is an average over the plane. It is larger in inverse proportion if interstitials carry a smaller share.

The supply to each single atom is tighter. Diffusion of interstitials to a capture radius b limits the kick-out rate to 4πbD_I I, which is 1.4 × 10⁻³ s⁻¹ for b = 0.5 nm. This limit is for an uncharged interstitial. The chosen g would then be close to it, and a released interstitial would often return to the same atom and start another event at once. A positively charged interstitial is attracted by the acceptor and is more abundant in p-type material. Both effects raise the limit, so that for the same g such returns are rarer. Where they are frequent, g and λ must be read as effective values for a whole group of events. If each event is followed by another with a fixed probability P, the group still has an exponential projected displacement, with λ larger than that of a single event by the factor 1/√(1 − P).

The estimates of the extra holes and of the interstitial deficit are both proportional to N. At 10¹² cm⁻² they become 62 % and 23 %, and linear screening already understates the first: the nonlinear Poisson–Boltzmann equation gives 75 %. At 10¹³ cm⁻² both exceed 100 %, and linear theory fails. The assumption of constant g is then broken, and a steep or exponential profile cannot by itself be assigned to the migration length. Within the dilute model, seeing the wing at 20 nm after 100 s requires a depth profile sensitive to below 7 × 10¹⁴ cm⁻³. The broadened spike must not cover the wing either. To keep its contribution at 20 nm below one fifth of the wing, the instrumental decay length should be at most about 2.5 nm if the broadening is a one-sided exponential toward greater depth (2.8 nm if it is two-sided), or the standard deviation at most about 5.7 nm if it is Gaussian. The broadening also raises the wing itself, by about 30 % for the one-sided exponential of 2.5 nm, and this must be removed before g is read from the amplitude.

Numbers in the example were calculated in double precision.
